# WKB levels of a hard-wall triangular well, with an error bound

A particle of mass $m$ moves in $V(z)=Fz$ for $z>0$, where $F>0$ is a constant force, with a hard wall at $z=0$. In atomic units, with $n=0,1,2,\dots$, its WKB levels are

$$E_n^{\rm WKB}=\left(\frac{F^2}{2m}\right)^{1/3}\left[\frac{3\pi}{2}\left(n+\frac34\right)\right]^{2/3}.$$

The ground level from this formula is too low by 0.764% of the exact level. An error between 0.41% and 0.85% is proved below by hand-sized sums. Both statements concern this potential; how well it represents a silicon inversion layer is examined at the end.

## 1. A flat floor between two walls

Write the Schrödinger equation as $\psi''+k^2\psi=0$, with $k^2(z)=2m(E-V)$. Where $k^2>0$, try

$$\psi=w^{-1/2}\sin\theta,\qquad \theta'=w .$$

Differentiating twice gives

$$\psi''=(w^{-1/2})''\sin\theta+\left[2w(w^{-1/2})'+w^{-1/2}w'\right]\cos\theta-w^{3/2}\sin\theta .$$

The bracket vanishes because $2w(w^{-1/2})'=-w^{-1/2}w'$. The equation is therefore satisfied if

$$w^2=k^2+w^{1/2}(w^{-1/2})''. \tag{1}$$

WKB drops the last term and sets $w=k$. This is good when $k$ changes little over a wavelength.

For a flat floor of width $L$, $k$ is constant and the dropped term is zero. Nodes at both walls require

$$kL=(n+1)\pi,$$

which is the exact box condition. Two hard walls thus give the phase number 1.

## 2. One wall becomes a slope

At a soft turning point $k\to0$ and the WKB amplitude $k^{-1/2}$ diverges. The phase there must come from a solution that stays valid through the point. For the triangular well this solution covers the whole range.

Put $z=lx$ in $-\psi''/(2m)+Fz\psi=E\psi$. The kinetic coefficient becomes $1/(2ml^2)$ and the potential becomes $Flx$. Making the two energy scales equal fixes

$$l=(2mF)^{-1/3},\qquad Fl=\left(\frac{F^2}{2m}\right)^{1/3}.$$

With $E=Fl\,e$, and primes now meaning $d/dx$,

$$\psi''=(x-e)\psi,\qquad \psi(0)=0,\qquad \psi(\infty)=0. \tag{2}$$

Multiplying by $\psi$ and integrating by parts gives $e\int\psi^2=\int\psi'^2+\int x\psi^2$, so $e>0$.

In the variable $s=x-e$ we need a decaying solution of $y''=sy$. Define

$$\mathrm{Ai}(s)=\frac1\pi\,{\rm Re}\int_C e^{i\phi}\,dt,\qquad \phi=\frac{t^3}{3}+st, \tag{3}$$

along the ray $t=ue^{i\pi/6}$, $u$ from 0 to infinity. There $t^3=iu^3$, so $e^{it^3/3}=e^{-u^3/3}$, and we may differentiate under the integral:

$$\mathrm{Ai}''-s\,\mathrm{Ai}=\frac1\pi{\rm Re}\int_C[-(t^2+s)]e^{i\phi}dt
=\frac1\pi{\rm Re}\int_C i\,d(e^{i\phi})=\frac1\pi{\rm Re}(-i)=0.$$

To see the decay for $s>0$, note that the complex conjugate of the integral in (3) equals the integral along the mirror ray, $t\to-\bar t$, taken from infinity to 0. Hence $\mathrm{Ai}=(1/2\pi)\int e^{i\phi}dt$ over the two rays together. The integrand has no singularities and decays between the ends of the rays and those of a horizontal line, so the path may be moved to $t=v+i\sqrt s$, with $v$ real. The terms linear in $v$ cancel, leaving

$$i\phi=-\frac23s^{3/2}-\sqrt s\,v^2+\frac{i v^3}{3}.$$

Taking absolute values and doing the Gaussian integral,

$$|\mathrm{Ai}(s)|\le\frac{e^{-2s^{3/2}/3}}{2\sqrt\pi\,s^{1/4}} .$$

No independent second solution decays. For $s>0$, $(y^2)''=2y'^2+2sy^2\ge0$, so a decaying solution finally keeps one sign. It then bends away from the axis, and its slope also tends to zero. For two decaying solutions the Wronskian $y_1y_2'-y_1'y_2$ would tend to zero. It is constant, so it would vanish everywhere and the solutions would be proportional.

Thus $\psi\propto\mathrm{Ai}(x-e)$, and the exact levels are $e=a_n$, with $\mathrm{Ai}(-a_n)=0$.

## 3. The phase of the slope

On the allowed side put $s=-x$, where $x>0$ is now the scaled distance from the turning point. For large $x$, turn the path in (3) to the real axis. The phase $\phi=t^3/3-xt$ is stationary at $t=\sqrt x$, where

$$\phi=-\zeta,\qquad \zeta=\frac23x^{3/2},\qquad \phi''=2\sqrt x .$$

The Gaussian integral about this point is

$$e^{-i\zeta}\sqrt{\frac{2\pi}{2\sqrt x}}\;e^{i\pi/4}
=\sqrt\pi\,x^{-1/4}e^{-i(\zeta-\pi/4)} .$$

The endpoint $t=0$ gives $1/(ix)$ to leading order, which is imaginary and drops out of the real part. Therefore

$$\mathrm{Ai}(-x)\simeq\frac{\cos(\zeta-\pi/4)}{\sqrt\pi\,x^{1/4}}
=\frac{\sin(\zeta+\pi/4)}{\sqrt\pi\,x^{1/4}} . \tag{4}$$

The $\pi/4$ expresses the leakage of the wave into the forbidden region: the oscillation behaves as if it had already gained this phase at the turning point.

In a smooth potential with turning point $a$, the potential near $a$ is nearly linear, and there $\zeta=\int_z^a k\,dz'$. If the linear region extends to $x\gg1$, the WKB wave joins (4):

$$\psi\simeq k^{-1/2}\sin\left(\int_z^a k\,dz'+\frac\pi4\right).$$

A wall at $z=0$ requires the sine to vanish there. The integral is positive, so the allowed values of its argument are $(n+1)\pi$, and

$$\int_0^a k\,dz=(n+1)\pi-\frac\pi4=\left(n+\frac34\right)\pi. \tag{5}$$

**Check on a half-oscillator.** Take $V=m\omega^2z^2/2$ for $z>0$ and a wall at 0. With $a^2=2E/(m\omega^2)$,

$$\int_0^a k\,dz=m\omega\int_0^a\sqrt{a^2-z^2}\,dz=\frac{\pi m\omega a^2}{4}=\frac{\pi E}{2\omega}.$$

Condition (5) gives $E=(2n+\tfrac32)\omega$. The true states are the odd states of the full oscillator, with energies $(2n+1+\tfrac12)\omega$. The two agree, so the three-quarter phase passes a case with a different potential.

## 4. The triangular levels

For $V=Fz$ the turning point is $a=E/F$, and

$$\int_0^{E/F}\sqrt{2m(E-Fz)}\,dz=\frac{2\sqrt{2m}}{3F}E^{3/2}=\frac23e^{3/2}.$$

The last equality uses $\sqrt{2m}\,(Fl)^{3/2}/F=\sqrt{2mFl^3}=1$. Setting this action equal to $(n+3/4)\pi$ gives

$$e_n^{\rm WKB}=\left[\frac{3\pi}{2}\left(n+\frac34\right)\right]^{2/3},$$

and multiplication by $Fl$ gives the opening formula. For $n=0$ it is $(9\pi/8)^{2/3}=2.32025$.

The exact values below come from diagonalizing the Hamiltonian on a grid. Errors are (exact − WKB)/exact.

| $n$ | exact $e_n$ | WKB $e_n$ | error |
|---|---|---|---|
| 0 | 2.33811 | 2.32025 | 0.764% |
| 1 | 4.08795 | 4.08181 | 0.150% |
| 2 | 5.52056 | 5.51716 | 0.062% |
| 3 | 6.78671 | 6.78445 | 0.033% |

The phase can also be read from the exact levels, without assuming it. The quantity $(2/3)e_n^{3/2}/\pi-n$ falls from 0.75867 at $n=0$ to 0.75187 at $n=3$, towards 3/4. The number 1/2, which belongs to two soft turning points, would put the ground level 24.3% below the exact one. The number 1, for two walls, would put it 20.2% above.

Neither $m$ nor $F$ appears in (2). A stronger field or a heavier particle therefore does not make the ground level more semiclassical: the relative error stays the same, and it changes only with $n$.

## 5. Where the remaining error comes from

Return to (1) for $y''+xy=0$, so that $k=\sqrt x$. In the small last term, replace $w$ by $\sqrt x$:

$$w^2\simeq x+x^{1/4}(x^{-1/4})''=x+\frac{5}{16x^2}.$$

The correction relative to $x$ is $5/(16x^3)$. At the wall, where $x=e_0=2.338$, this is about 0.024, so the expansion is already useful for the ground state. Taking the square root and integrating,

$$w\simeq\sqrt x+\frac{5}{32}x^{-5/2},\qquad
\theta\simeq\zeta+\frac\pi4-\frac{5}{48}x^{-3/2}
=\zeta+\frac\pi4-\frac{5}{72\zeta}.$$

The constant $\pi/4$ is fixed by (4) at large $x$, and the last form uses $x^{3/2}=3\zeta/2$. A node at the wall now needs

$$\zeta\simeq\zeta_0+\frac{5}{72\zeta_0},\qquad \zeta_0=\left(n+\frac34\right)\pi .$$

Since $e\propto\zeta^{2/3}$, the relative change of $e$ is two thirds of that of $\zeta$:

$$\frac{e_n-e_n^{\rm WKB}}{e_n^{\rm WKB}}\simeq\frac23\,\frac{5}{72\zeta_0^2}=\frac{5}{108\,\zeta_0^2}. \tag{6}$$

The sign is positive, so to this order WKB lies low, and the error falls as $1/\zeta_0^2$.

**Check at large $n$.** At $n=9$ the grid levels give 0.04627 for the left side of (6) times $\zeta_0^2$, against $5/108=0.04630$. At $n=0$, (6) gives 0.834%, whereas the true difference relative to the WKB value is $0.01786/2.32025=0.770\%$. Equation (6) is thus a fair estimate for the ground level, somewhat too high. The derivation above gives only the leading term of an expansion, so it does not prove a bound.

## 6. A bound for the ground level

A proof needs two numbers that enclose $a_0$. The function $y(x)=\mathrm{Ai}(-x)$ obeys $y''=-xy$, with $y(0)=\mathrm{Ai}(0)$ and $y'(0)=-\mathrm{Ai}'(0)$. Both follow from (3) with $v=u^3/3$:

$$\mathrm{Ai}(0)=\frac{\cos(\pi/6)}{\pi}\int_0^\infty e^{-u^3/3}du
=\frac{\sqrt3}{2\pi}\,3^{-2/3}\,\Gamma(\tfrac13),$$

$$-\mathrm{Ai}'(0)=-\frac{{\rm Re}(ie^{i\pi/3})}{\pi}\int_0^\infty u\,e^{-u^3/3}du
=\frac{\sqrt3}{2\pi}\,3^{-1/3}\,\Gamma(\tfrac23).$$

Their ratio is

$$r=3^{-1/3}\,\frac{\Gamma(1/3)}{\Gamma(2/3)}=1.371721 .$$

Dividing $y$ by the positive number $-\mathrm{Ai}'(0)$ does not move its zeros. The result is $h=rf+g$, where $f$ starts with value 1 and slope 0, and $g$ with value 0 and slope 1. Inserting a power series in $y''=-xy$ gives $(j+3)(j+2)c_{j+3}=-c_j$, hence

$$f=1-\frac{x^3}{6}+\frac{x^6}{180}-\cdots,\qquad
g=x-\frac{x^4}{12}+\frac{x^7}{504}-\cdots .$$

The signs alternate, and near $x=2.34$ the terms shrink from the second one on. The error after six terms is then smaller than the seventh. At $x=2.34$,

$$f\simeq1-2.135484+0.912058-0.162307+0.015755-0.000961=-0.370939,$$

$$g\simeq2.34-2.498516+0.762220-0.108514+0.008913-0.000476=0.503627,$$

so $h(2.34)=-0.0052$, with a truncation error below 0.0001. The same sums at $x=2.33$ give $h(2.33)=+0.0219$, with the same limit on the error. A zero therefore lies between 2.33 and 2.34.

It must still be shown to be the first. Let $x_1<x_2\le2.34$ be neighbouring zeros of $y$, with $y>0$ between them (change its sign if necessary). Compare $y$ with $v=\sin[q(x-x_1)]$, $q=\pi/(x_2-x_1)$, which vanishes at the same two points. Then

$$(yv'-y'v)'=yv''-y''v=(x-q^2)\,yv .$$

The left side integrates to zero from $x_1$ to $x_2$, while $yv>0$ inside. So $x-q^2$ must change sign there, which requires $q^2<x_2\le2.34$, or

$$x_2-x_1>\frac{\pi}{\sqrt{2.34}}>2.05 .$$

An earlier zero would have to lie below $2.34-2.05=0.29$. But for $0<x\le1$ the alternating series give $f\ge1-x^3/6>0$ and $g\ge x-x^4/12>0$, so $h>0$. There is no earlier zero, and $2.33<a_0<2.34$.

The error $1-2.32025/a_0$ grows with $a_0$. Its values at the two ends give

$$0.41\%<\frac{E_0-E_0^{\rm WKB}}{E_0}<0.85\% .$$

The error is therefore less than one percent.

## 7. Electrons at a silicon surface

Consider electrons at a Si(100)/SiO₂ interface at 300 K. Rough typical inputs are a mass of 0.92 electron masses normal to the surface and a depletion field of 0.5 MV/cm, so $F=0.050$ eV/nm. In these units $1/(2m)$ becomes $\hbar^2/(2m)$, with $\hbar^2/(2m_e)=0.0381$ eV nm². Then

$$l=\left(\frac{0.0381}{0.92\times0.050}\right)^{1/3}=0.939\ {\rm nm},\qquad Fl=0.04696\ {\rm eV}.$$

The ground level is 0.10895 eV by WKB and 0.10979 eV exactly in this model. The difference is 0.84 meV.

The extent of the state follows from an identity. For real normalized $\psi$ and a smooth $p(x)$ with $p(0)=0$, integrate $(p\psi'^2)'$ over the well and use (2):

$$\int p'\psi'^2=-\int p(x-e)(\psi^2)'=\int[p'(x-e)+p]\psi^2 .$$

Direct integration by parts gives a second form of the same integral,

$$\int p'\psi'^2=\int\left[\tfrac12p'''-p'(x-e)\right]\psi^2 .$$

Subtracting, $\langle2p'(x-e)+p-\tfrac12p'''\rangle=0$. The choice $p=x$ gives $\langle x\rangle=2e/3$, and $p=x^2$ then gives $\langle x^2\rangle=8e^2/15$. The turning point is at $E/F=2.196$ nm, so the mean distance from the wall, two thirds of this, is about 1.5 nm.

These moments help to size what the model leaves out.

- **Image potential.** The oxide polarizes less than silicon (permittivities 3.9 and 11.7), so an electron is repelled by an image charge of its own sign. The energy is $\dfrac{e^2}{16\pi\epsilon_0\epsilon_{\rm Si}z}\,\dfrac{\epsilon_{\rm Si}-\epsilon_{\rm ox}}{\epsilon_{\rm Si}+\epsilon_{\rm ox}}$, with $e$ here the elementary charge. This form assumes a thick oxide. To first order it raises the level by 13.7 meV. A metal gate close behind a thin oxide adds an attraction and makes the shift smaller.
- **Oxide penetration.** For a 3.1 eV barrier and an oxide mass of 0.5, the wave decays with $\kappa=\sqrt{0.5\times2.99/0.0381}=6.26$ nm⁻¹. Continuity of $\psi$ and $\psi'/m$ moves the effective wall outward by $\delta=0.5/(0.92\,\kappa)=0.087$ nm. The shift is about $-F\delta=-4.3$ meV, which the full matching confirms.
- **Depletion curvature.** For $8\times10^{17}$ acceptors per cm³ the depletion width is $W=40.4$ nm, and the potential bends by $-Fz^2/(2W)$. With $\langle z^2\rangle=\tfrac{8}{15}(2.196)^2=2.57$ nm², the shift is $-1.6$ meV.
- **Nonparabolic band.** Let the kinetic energy $T$ obey $T(1+\alpha T)=T_0$, where $T_0$ is the parabolic kinetic energy and $\alpha$ is roughly 0.5 eV⁻¹. Then $T\simeq T_0-\alpha T_0^2$. Since $T_0\psi=(E-Fz)\psi$, the first-order shift is $-\alpha\langle(E-Fz)^2\rangle$. The moments give $E^2(1-\tfrac43+\tfrac8{15})=E^2/5$, hence $-1.2$ meV. This $\alpha$ is a common value for the valley as a whole. It need not hold for motion along the valley's long axis, which is the motion here, so the result shows only a possible size.
- **Inversion charge.** For a sharp depletion edge the calculated sheet density is $3.5\times10^{10}$ cm⁻². Placed wholly in the ground state, this charge raises the level by 0.6 meV. In reality holes spread into the edge and add about $kT$ to the band bending. For fully ionized acceptors this multiplies the density and the shift by about 2.7, to roughly $10^{11}$ cm⁻² and 1.6 meV. Incomplete ionization in the bulk would raise both somewhat further.

Treated together on a grid, image, curvature and inversion charge shift the level by $+12.0$ meV, against $+12.7$ meV to first order. These figures use the charge for a sharp depletion edge; the spread of the holes adds about 1 meV. Adding the separately computed penetration shift, with or without the uncertain nonparabolic one, leaves roughly $+6$ to $+9$ meV for a thick oxide, or 6 to 8% of the level. This simple sum ignores their interplay, notably how the image potential acts on a wave that enters the oxide. It also leaves out the attraction of the holes beyond the depletion edge, which lowers the level by about 1 meV for a thick oxide, and the attraction of the gate. A metal gate behind 5 nm of oxide lowers the level by about 5 meV to first order, which cancels more than half of this sum. All figures in this section treat the acceptors as a smooth charge. In fact they sit at random positions, about 11 nm apart, so the level varies from place to place along the surface. This variation is not included. With a thick oxide the image term alone is some sixteen times the WKB error, so the quality of the WKB formula says little about the accuracy of the device model.

The constant-field assumption fails at high electron density, because the field then falls appreciably across the inversion charge. With the depletion field and the wave function held fixed, the first-order charge shift is proportional to the density. At $10^{12}$ cm⁻² it would be about 17 meV, more than any shift listed above, so the potential of the inversion charge must then be included.

Temperature matters even at this low electron density. The next level of the same valleys is at 0.192 eV, and the lowest level of the four valleys with normal mass 0.19 is at 0.186 eV. With $kT=0.026$ eV, the ground subband of these ideal triangular wells holds 78% of the electrons, so a one-subband description omits about a fifth of them. The shifts listed above differ between the two masses. Oxide penetration, for example, lowers the lowest level of the lighter mass by about 20 meV, against 4 meV for the heavier one. This alone reduces the share of the ground subband to about two thirds. The image and curvature terms also favour the lighter mass, and adding them brings the share to about 60%, so a one-subband description omits a third of the electrons or more. Leakage is a smaller concern here. For an assumed oxide thickness of 5 nm the estimated tunnelling exponent is 59; a much thinner oxide would leak more. Without a bias between the inversion layer and the bulk, tunnelling from band to band is closed, because the bands bend by about 1.0 eV, less than the gap of 1.12 eV. The band-to-band exponent of 72 in the output is for a uniform field that extends across the whole gap and a triangular barrier of full gap height. A two-band treatment, in which the decay constant vanishes at both band edges, gives a smaller exponent. The oxide field of 1.5 MV/cm is well below a rough breakdown value of 10 MV/cm.

The numerical output below lists the inputs and the remaining digits.

## Table of computed values

```
Reduced levels E/(F l), dimensionless; error = (exact-WKB)/exact
n=0: exact 2.33811, WKB 2.32025, error 0.764 %, phase/pi 0.75867
n=1: exact 4.08795, WKB 4.08181, error 0.150 %, phase/pi 0.75395
n=2: exact 5.52056, WKB 5.51716, error 0.062 %, phase/pi 0.75254
n=3: exact 6.78671, WKB 6.78445, error 0.033 %, phase/pi 0.75187
n=0 with phase 1/2: 1.7707, (value-exact)/exact -24.3 %
n=0 with phase 1: 2.8108, (value-exact)/exact 20.2 %
Leading estimate of (exact-WKB)/WKB, n=0: 0.834 %
(exact/WKB-1)*zeta0^2 at n=9: 0.04627; 5/108 = 0.04630
Ai(0) 0.355028, -Ai'(0) 0.258819, ratio r 1.371721
x=2.33 f terms: 1.000000 -2.108223 0.888921 -0.156170 0.014966 -0.000901
x=2.33 g terms: 2.330000 -2.456080 0.739709 -0.103965 0.008430 -0.000444
x=2.33: h = 0.021899, tail bound 0.000068
x=2.34 f terms: 1.000000 -2.135484 0.912058 -0.162307 0.015755 -0.000961
x=2.34 g terms: 2.340000 -2.498516 0.762220 -0.108514 0.008913 -0.000476
x=2.34: h = -0.005198, tail bound 0.000073
Least spacing of zeros below 2.34: 2.0537
Proved error range: 0.418 to 0.844 %
Example: Si(100)/SiO2, rough typical inputs
Normal mass 0.92, transverse mass 0.19 (electron masses)
Field 0.5 MV/cm, acceptors 8.0e+17 cm^-3, T 300 K
Permittivities: Si 11.7, oxide 3.9
Barrier 3.1 eV, oxide mass 0.5, oxide 5.0 nm
Gap 1.12 eV, valence density of states 2.6e+19 cm^-3
Nonparabolicity 0.5 1/eV, tunnel mass 0.2
hbar^2/(2 m_e): 0.038100 eV nm^2; force 0.050 eV/nm
Length scale l 0.9391 nm, energy F l 0.04696 eV
Ground level: WKB 0.10895 eV, exact 0.10979 eV
WKB error: 0.838 meV
Mean distance 1.464 nm = 14.64 angstrom
Turning point 2.196 nm
Depletion width 40.4 nm, band bending 1.010 eV
Sheet density 3.49e+10 cm^-2, lowest subband 78.1 %
(E_0 - Fermi level)/kT: 5.01; kT 25.85 meV
Next level, same ladder 0.1920 eV; light ladder 0.1857 eV
Shifts of the ground level by neglected effects, meV:
  image potential, first order +13.68
  oxide penetration -4.31
  depletion curvature, first order -1.59
  inversion charge, first order +0.593
  nonparabolicity, first order -1.21
  image+curvature+charge: first order +12.68, grid +11.98
Oxide field 1.50 MV/cm; rough limit 10
Tunnel exponents: gate oxide 58.5, band-to-band 72.4
```
